# The Dalgarno–Lewis Operator Equation and Closed Perturbation Sums: a numerical check

```python
"""
Result under test (Dalgarno-Lewis method), Hartree atomic units:
if [F, H0] psi0 = (V - E1) psi0 with F psi0 normalizable, then
  E2 = <V F> - <V><F>,
  E3 = <F^2 V> - 2<F><F V> - <V><F^2> + 2<F>^2 <V>   (F, V real functions),
where <...> is the average in the ground state psi0 of H0 and E1 = <V>.
Case: hydrogen 1s, H0 = -Laplacian/2 - 1/r, with V = z (electric field)
and V = x^2 + y^2 (magnetic field B, multiplied by beta = B^2/8, m = 0).
Symbols: r = distance from nucleus, c = cos(theta).
The sums over states use eigenstates of H0 in a Laguerre basis.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.special import (eval_genlaguerre, eval_legendre, gammaln,
                           roots_laguerre)

r = sp.symbols("r", positive=True)
c = sp.symbols("c", real=True)
psi0 = sp.exp(-r) / sp.sqrt(sp.pi)


def laplacian(f):
    radial = sp.diff(r**2 * sp.diff(f, r), r)
    angular = sp.diff((1 - c**2) * sp.diff(f, c), c)
    return (radial + angular) / r**2


def apply_h0(f):
    return -laplacian(f) / 2 - f / r


def commutator_over_psi0(F):
    """([F, H0] psi0) / psi0, from the definition of the commutator."""
    return sp.simplify((F * apply_h0(psi0) - apply_h0(F * psi0)) / psi0)


def average(A):
    """Exact 1s average of a polynomial in r and c."""
    total = sp.Integer(0)
    for (k, m), coeff in sp.Poly(sp.expand(A), r, c).terms():
        if m % 2 == 0:
            radial = 4 * sp.factorial(k + 2) / sp.Integer(2)**(k + 3)
            total += coeff * radial / (m + 1)
    return sp.nsimplify(total)


def energies_from_F(F, V):
    f, v = average(F), average(V)
    fv, ff, ffv = average(F * V), average(F**2), average(F**2 * V)
    return fv - f * v, ffv - 2 * f * fv - v * ff + 2 * f**2 * v


# ---------- the operator equation, symbolically ----------
P2 = (3 * c**2 - 1) / 2
V_el = r * c
F_el = -(r + r**2 / 2) * c
V_mag = r**2 * (1 - c**2)
F_mag = sp.Rational(2, 3) * (-(r**3 / 3 + r**2) + (r**3 / 3 + r**2 / 2) * P2)

G = sp.Function("G")(r, c)
local_form = laplacian(G) / 2 - sp.diff(G, r)
assert sp.simplify(commutator_over_psi0(G) - local_form) == 0

for F, V in ((F_el, V_el), (F_mag, V_mag)):
    assert sp.simplify(commutator_over_psi0(F) - (V - average(V))) == 0
    E2, E3 = energies_from_F(F, V)
    gradient_squared = (sp.diff(F, r)**2
                        + (1 - c**2) * sp.diff(F, c)**2 / r**2)
    assert sp.simplify(E2 + average(gradient_squared) / 2) == 0
    shifted = energies_from_F(F + 7, V)
    assert sp.simplify(shifted[0] - E2) == 0
    assert sp.simplify(shifted[1] - E3) == 0

# the rejected homogeneous solution, with slope exp(2r)/r^2
F_hom = 2 * sp.Ei(2 * r) - sp.exp(2 * r) / r
assert sp.simplify(sp.diff(F_hom, r) - sp.exp(2 * r) / r**2) == 0
assert sp.simplify(commutator_over_psi0(F_hom)) == 0

# ---------- matrices in an orthonormal Laguerre basis, m = 0 ----------
DECAY = 0.7      # differs from the decay constant 1 of psi0
x, wx = roots_laguerre(60)
mu, wmu = np.polynomial.legendre.leggauss(20)
r_nodes = x / (2 * DECAY)
r_grid, c_grid = np.meshgrid(r_nodes, mu, indexing="ij")
root_wr = np.sqrt(wx / (2 * DECAY))
root_wmu = np.sqrt(wmu)


def build_basis(lmax, size):
    """Weighted basis values on the grid, and the matrix of H0."""
    values, slopes, centrifugal = [], [], []
    for l in range(lmax + 1):
        angular = np.sqrt((2*l + 1) / 2) * eval_legendre(l, mu) * root_wmu
        for n in range(size):
            log_norm = gammaln(n + 1) - gammaln(n + 2*l + 3)
            norm = np.sqrt(2 * DECAY) * np.exp(log_norm / 2)
            lag = eval_genlaguerre(n, 2*l + 2, x)
            dlag = (-eval_genlaguerre(n - 1, 2*l + 3, x) if n > 0
                    else np.zeros_like(x))
            u = norm * x**(l + 1) * lag
            du = (2 * DECAY * norm * x**l
                  * ((l + 1 - x / 2) * lag + x * dlag))
            cen = np.sqrt(l * (l + 1)) * u / r_nodes
            for store, f in ((values, u), (slopes, du), (centrifugal, cen)):
                store.append(np.outer(f * root_wr, angular).ravel())
    U, S, T = map(np.array, (values, slopes, centrifugal))
    h0 = (S @ S.T + T @ T.T) / 2 - (U / r_grid.ravel()) @ U.T
    return U, h0


def matrix_of(function, U):
    g = sp.lambdify((r, c), function, "numpy")(r_grid, c_grid)
    return (U * g.ravel()) @ U.T


U, h0 = build_basis(8, 22)
assert np.allclose(U @ U.T, np.eye(len(U)), atol=1e-8)
levels, states = np.linalg.eigh(h0)
assert abs(levels[0] + 0.5) < 1e-9


def explicit_sums(V):
    W = states.T @ matrix_of(V, U) @ states
    gaps = levels[0] - levels[1:]
    amplitude = W[1:, 0] / gaps
    second = W[0, 1:] @ amplitude
    third = (amplitude @ W[1:, 1:] @ amplitude
             - W[0, 0] * (amplitude @ amplitude))
    return second, third, amplitude


results = {}
for name, F, V in (("electric", F_el, V_el), ("magnetic", F_mag, V_mag)):
    E2, E3 = energies_from_F(F, V)
    sum2, sum3, amplitude = explicit_sums(V)
    assert abs(sum2 - float(E2)) < 1e-7 * max(1, abs(float(E2)))
    assert abs(sum3 - float(E3)) < 1e-7 * max(1, abs(float(E3)))
    F_matrix = states.T @ matrix_of(F, U) @ states
    assert np.allclose(F_matrix[1:, 0], amplitude, atol=1e-7)
    results[name] = (E2, E3, sum2, sum3)

# ---------- polarizability: share of the true bound p states ----------
N_LAST = 40
terms = []
for n in range(2, N_LAST + 1):
    rr = x * n / (n + 1)
    norm = np.sqrt(4.0 / (n**5 * (n**2 - 1)))
    poly = norm * (2 * rr / n) * eval_genlaguerre(n - 2, 3, 2 * rr / n)
    z_n = np.sum(wx * 2 * rr**3 * poly) * n / (n + 1) / np.sqrt(3)
    terms.append(2 * z_n**2 / (0.5 * (1 - 1 / n**2)))
terms = np.array(terms)
scaled = terms * np.arange(2, N_LAST + 1)**3
assert np.all(np.diff(scaled) < 0)      # terms fall faster than 1/n^3
tail = N_LAST * terms[-1] / 2           # integral estimate of the rest
alpha = -2 * results["electric"][0]
bound_part = terms.sum()
assert bound_part + tail < float(alpha) - 0.1

# ---------- full diagonalization in a magnetic field ----------
V_matrix = matrix_of(V_mag, U)
U_small, h0_small = build_basis(6, 18)
V_small = matrix_of(V_mag, U_small)
E1 = average(V_mag)
E2, E3, sum2, sum3 = results["magnetic"]


def partial_energies(beta):
    pieces = np.array([-0.5, float(E1) * beta, float(E2) * beta**2,
                       float(E3) * beta**3])
    return pieces, np.cumsum(pieces)


B = 0.1
beta = B**2 / 8
full = np.linalg.eigvalsh(h0 + beta * V_matrix)[0]
full_small = np.linalg.eigvalsh(h0_small + beta * V_small)[0]
assert abs(full - full_small) < 2e-9
full_half = np.linalg.eigvalsh(h0 + beta / 2 * V_matrix)[0]
pieces, partial = partial_energies(beta)
remainder = full - partial[3]
remainder_half = full_half - partial_energies(beta / 2)[1][3]
ratio = remainder / remainder_half
assert 14 < ratio < 16.5                # fourth order would give 16
assert abs(remainder) < abs(full - partial[2]) < abs(full - partial[1])

# ---------- printed numbers ----------
tesla = constants.physical_constants["atomic unit of mag. flux density"][0]
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
print("ELECTRIC FIELD, V = z")
print("<F V> (a.u.):", average(F_el * V_el))
print("E2 from F (a.u.):", results["electric"][0])
print(f"E2 from sum over states (a.u.): {results['electric'][2]:.8f}")
print("E3 from F (a.u.):", results["electric"][1])
print(f"polarizability (a0^3): {float(alpha):.4f}")
print(f"  2p term alone (a0^3): {terms[0]:.4f}")
print(f"  bound p states n = 2 to {N_LAST} (a0^3): {bound_part:.4f}")
print(f"  estimate for bound states above (a0^3): {tail:.4f}")
print(f"  left for continuum (a0^3): {float(alpha)-bound_part-tail:.3f}")
print("MAGNETIC FIELD, V = x^2 + y^2")
print("E1 = <V> (a.u.):", E1)
print("<F> (a.u.):", average(F_mag))
print("<F V> (a.u.):", average(F_mag * V_mag))
print("<F^2> (a.u.):", average(F_mag**2))
print("<F^2 V> (a.u.):", average(F_mag**2 * V_mag))
print(f"E2 from F (a.u.): {E2} = {float(E2):.6f}")
print(f"E2 from sum over states (a.u.): {sum2:.6f}")
print(f"E3 from F (a.u.): {E3} = {float(E3):.6f}")
print(f"E3 from sum over states (a.u.): {sum3:.6f}")
print(f"B (a.u.): {B}")
print(f"B (tesla): {B * tesla:.4e}")
print(f"beta = B^2/8 (a.u.): {beta:.6f}")
print(f"beta E1 (hartree): {pieces[1]:.4e}")
print(f"beta^2 E2 (hartree): {pieces[2]:.4e}")
print(f"beta^3 E3 (hartree): {pieces[3]:.4e}")
print(f"energy through first order (hartree): {partial[1]:.9f}")
print(f"energy through second order (hartree): {partial[2]:.9f}")
print(f"energy through third order (hartree): {partial[3]:.9f}")
print(f"energy from full diagonalization (hartree): {full:.9f}")
print(f"full minus third-order energy (hartree): {remainder:.2e}")
print(f"remainder ratio, beta against beta/2: {ratio:.2f}")
print(f"shift through third order (hartree): {partial[3] + 0.5:.7f}")
print(f"shift through third order (meV): "
      f"{(partial[3] + 0.5) * hartree_eV * 1000:.3f}")
print("OK")
```

It prints:

```
ELECTRIC FIELD, V = z
<F V> (a.u.): -9/4
E2 from F (a.u.): -9/4
E2 from sum over states (a.u.): -2.25000000
E3 from F (a.u.): 0
polarizability (a0^3): 4.5000
  2p term alone (a0^3): 2.9596
  bound p states n = 2 to 40 (a0^3): 3.6613
  estimate for bound states above (a0^3): 0.0020
  left for continuum (a0^3): 0.837
MAGNETIC FIELD, V = x^2 + y^2
E1 = <V> (a.u.): 2
<F> (a.u.): -11/3
<F V> (a.u.): -25
<F^2> (a.u.): 329/6
<F^2 V> (a.u.): 2578/3
E2 from F (a.u.): -53/3 = -17.666667
E2 from sum over states (a.u.): -17.666667
E3 from F (a.u.): 5581/9 = 620.111111
E3 from sum over states (a.u.): 620.111111
B (a.u.): 0.1
B (tesla): 2.3505e+04
beta = B^2/8 (a.u.): 0.001250
beta E1 (hartree): 2.5000e-03
beta^2 E2 (hartree): -2.7604e-05
beta^3 E3 (hartree): 1.2112e-06
energy through first order (hartree): -0.497500000
energy through second order (hartree): -0.497527604
energy through third order (hartree): -0.497526393
energy from full diagonalization (hartree): -0.497526480
full minus third-order energy (hartree): -8.74e-08
remainder ratio, beta against beta/2: 15.18
shift through third order (hartree): 0.0024736
shift through third order (meV): 67.310
OK
```
